**Field-assisted dissociation of dopant-vacancy pairs**

The program tests $K(E)/K(0)=I_1(\sqrt{8b})/\sqrt{2b}$, where $K$ is the ideal dissociation constant, $E$ the field, $I_1$ a modified Bessel function and $b=e^3E/(8\pi\varepsilon k^2T^2)$, with permittivity $\varepsilon$ and temperature $T$. It asserts that the escape probability satisfies its differential equation and that its flow through several spheres agrees with the formula. A separate finite-volume solution with a finite contact distance gives a ratio of 1.0999 at the target field, and the program asserts its agreement with 1.10. Further assertions cover field-independent capture, barrier lowering, the weak-coupling screening integral and the relaxation time of a rate equation in which $K$ follows the field at once. The actual response is slower, because the pair distribution also needs time to adjust. At 600 K and relative permittivity 5.9, the output gives 2.12 MV/m for a 10 percent rise. With a frozen ionic atmosphere, the observable rise at that field falls from 8.6 to 4.1 percent as the free-vacancy density grows from $10^{14}$ to $10^{16}$ cm⁻³. The rock-salt data used for time scales, heating and intrinsic vacancies are rough inputs.

## Numerical verification

```python
"""Field-assisted dissociation of singly charged dopant-vacancy pairs.

Result under test: K(E)/K(0) = I1(sqrt(8b))/sqrt(2b), b = l*F/2, where
l = e^2/(4 pi eps k T) is the Bjerrum length and F = e E/(k T).
It gives about 2 MV/m for a 10 percent rise at 600 K, permittivity 5.9.
K is the ideal dissociation constant; screening is treated separately.
In the diffusion tests lengths are in units of l, r is the pair distance,
mu is the cosine of its angle to the separating force, and
phi = 1/r + F*r*mu is minus the pair energy divided by k T.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.special import exprel, gammainc, iv
from scipy.stats import poisson


def onsager_factor(b):
    return iv(1, np.sqrt(8 * b)) / np.sqrt(2 * b)


def return_probability(r, mu, field):
    """One minus the escape probability, as a Poisson comparison."""
    mean_a = 1 / r
    mean_b = field * r * (1 + mu) / 2
    k = np.arange(150)
    return np.sum(poisson.pmf(k, mean_b) * gammainc(k + 1, mean_a))


def pair_flows(field, contact, screening=0.0, n_r=300, n_mu=60):
    """Finite-volume flows, divided by 4 pi l D.

    Escape: equilibrated pairs at contact, none at the outer sphere.
    Capture: unit density at the outer sphere, perfect sink at contact.
    """
    outer = 25 / field if field > 0 else 100.0
    r = np.geomspace(contact, outer, n_r + 1)
    edges = np.linspace(-1, 1, n_mu + 1)
    mu = (edges[1:] + edges[:-1]) / 2
    dmu = 2 / n_mu
    phi = (np.exp(-screening * r) / r)[:, None] + field * np.outer(r, mu)
    index = np.arange(phi.size).reshape(phi.shape)
    width = np.zeros(n_r + 1)
    width[1:-1] = (r[2:] - r[:-2]) / 2
    width[0] = (r[1] - r[0]) / 2
    width[-1] = (r[-1] - r[-2]) / 2
    radial = (dmu / (1 / r[:-1] - 1 / r[1:]))[:, None] * np.ones(n_mu)
    angular = np.outer(width, (1 - edges[1:-1] ** 2) / dmu)
    rows, cols, vals = [], [], []
    links = [(index[:-1], index[1:], radial),
             (index[:, :-1], index[:, 1:], angular)]
    flat_phi = phi.ravel()
    for first, second, weight in links:
        i, j, c = first.ravel(), second.ravel(), weight.ravel()
        step = flat_phi[j] - flat_phi[i]
        forward = c / exprel(-step)
        backward = c / exprel(step)
        rows += [j, i, j, i]
        cols += [i, i, j, j]
        vals += [forward, -forward, -backward, backward]
    matrix = coo_matrix(
        (np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols))),
        shape=(phi.size, phi.size)).tocsr()
    free = index[1:-1].ravel()
    solver = splu(matrix[free][:, free].tocsc())

    def net_inflow(at_contact, at_outer):
        density = np.zeros(phi.size)
        density[index[0]] = at_contact
        density[index[-1]] = at_outer
        density[free] = solver.solve(-(matrix @ density)[free])
        return (matrix @ density)[index[0]].sum() / 2

    orientation = np.exp(field * contact * mu)
    orientation /= orientation.mean()
    escape = -net_inflow(np.exp(1 / contact) * orientation, 0.0)
    capture = net_inflow(0.0, 1.0)
    return escape, capture


# Inputs: the stated condition and rough data for rock salt.
temperature = 600.0
permittivity = 5.9
target = 1.10
lattice_constant = 0.564e-9
migration_barrier_ev = 0.7
attempt_frequency = 5e12
schottky_energy_ev = 2.4
schottky_entropy_k = 10.0
heat_capacity = 2e6
breakdown_field = 1e8

e = const.e
kt = const.k * temperature
thermal_voltage = kt / e
eps = permittivity * const.epsilon_0
bjerrum = e**2 / (4 * np.pi * eps * kt)
b_target = brentq(lambda b: onsager_factor(b) - target, 1e-6, 1)
field_si = b_target * 8 * np.pi * eps * kt**2 / e**3
reduced_field = e * field_si / kt * bjerrum
contact_si = lattice_constant / np.sqrt(2)
contact = contact_si / bjerrum
assert abs(reduced_field / 2 - b_target) < 1e-10
assert 1.5e6 < field_si < 2.5e6
series = 1 + b_target + b_target**2 / 3
assert abs(series - target) < 1e-4

# The escape function satisfies its differential equation.
for F, rho, z in [(0.2, 0.7, 0.5), (2.0, 0.6, -0.8), (1.0, 1.5, 1.0)]:
    def u(x, y):
        distance = np.hypot(x, y)
        return return_probability(distance, y / distance, F)
    h = 1e-3
    centre = u(rho, z)
    up, down = u(rho, z + h), u(rho, z - h)
    out, inn = u(rho + h, z), u(rho - h, z)
    u_rho, u_z = (out - inn) / (2 * h), (up - down) / (2 * h)
    laplacian = (up + down + out + inn - 4 * centre) / h**2 + u_rho / rho
    r3 = np.hypot(rho, z) ** 3
    drift = -rho / r3 * u_rho + (F - z / r3) * u_z
    assert abs(drift) > 1e-3
    assert abs(laplacian + drift) < 1e-5

# Its outward flow is the same through every sphere and equals the formula.
nodes, weights = np.polynomial.legendre.leggauss(50)
flux_error = 0.0
for F in (reduced_field, 3.0):
    for r in (0.2, 1.0, 4.0):
        h = 1e-4 * r
        total = 0.0
        for m, weight in zip(nodes, weights):
            slope = (return_probability(r - h, m, F)
                     - return_probability(r + h, m, F)) / (2 * h)
            total += weight * r**2 * np.exp(1 / r + F * r * m) * slope / 2
        flux_error = max(flux_error, abs(total / onsager_factor(F / 2) - 1))
assert flux_error < 1e-5

# Direct solution of the diffusion equation with a finite contact distance.
escape, capture = pair_flows(reduced_field, contact)
direct_ratio = escape / capture
coarse = pair_flows(reduced_field, contact, n_r=150, n_mu=30)
mesh_shift = direct_ratio - coarse[0] / coarse[1]
assert abs(capture - 1) < 1e-3
assert abs(direct_ratio - target) < 2e-3
assert abs(mesh_shift) < 4e-3
strong_escape, strong_capture = pair_flows(2.0, contact)
strong_ratio = strong_escape / strong_capture
assert abs(strong_capture - 1) < 1e-3
assert abs(strong_ratio / onsager_factor(1.0) - 1) < 5e-3

# Barrier lowering of a pair stretched along the force, in units of k T.
barrier = minimize_scalar(lambda r: 1 / r + reduced_field * r,
                          bounds=(0.1, 50), method="bounded")
lowering = 2 * np.sqrt(reduced_field)
assert abs(barrier.fun - lowering) < 1e-6


# Screening by a frozen atmosphere; kappa is the inverse Debye length.
def observed_ratio(F, kappa):
    flows = pair_flows(F, contact, screening=kappa)
    zero_field = np.exp((1 - np.exp(-kappa * contact)) / contact)
    return flows[0] / flows[1] / zero_field


def weak_coupling_log_ratio(F, kappa):
    def integrand(k):
        return k**2 / (k**2 + kappa**2) * (1 - k / F * np.arctan2(F, k))
    near = quad(integrand, 0, 10 * F)[0]
    far = quad(integrand, 10 * F, np.inf)[0]
    return 2 / np.pi * (near + far)


assert abs(weak_coupling_log_ratio(0.004, 0.0) / 0.002 - 1) < 1e-3
large_field = weak_coupling_log_ratio(1.0, 0.001)
assert abs((0.5 - large_field) / 0.001 - 1) < 0.02
weak_direct = np.log(observed_ratio(0.004, 0.002))
weak_formula = weak_coupling_log_ratio(0.004, 0.002)
assert abs(weak_direct / weak_formula - 1) < 0.1
still = pair_flows(0.0, contact, screening=0.2)
assert abs(np.log(still[0] / still[1]) - 0.2) < 0.01

densities = np.array([1e20, 1e21, 1e22])
kappas = np.sqrt(8 * np.pi * bjerrum * densities)
observed = [observed_ratio(reduced_field, k * bjerrum) for k in kappas]
assert target > observed[0] > observed[1] > observed[2] > 1

# Carrier gain and time scales at the middle density, without screening
# or intrinsic vacancies; K is assumed to follow the field at once.
free_density = densities[1]
site_density = 4 / lattice_constant**3
k_zero = site_density / 12 * np.exp(-1 / contact)
pairs = free_density**2 / k_zero
total_dopant = free_density + pairs
k_field = target * k_zero
new_density = (-k_field + np.sqrt(k_field**2
               + 4 * k_field * total_dopant)) / 2
carrier_gain = new_density / free_density - 1
diffusion = (2 * contact_si**2 * attempt_frequency
             * np.exp(-migration_barrier_ev / thermal_voltage))
mobility = diffusion / thermal_voltage
capture_rate = 4 * np.pi * bjerrum * diffusion
relaxation = 1 / (capture_rate * (k_field + 2 * new_density))


def scaled_rate(t, y):
    density = y[0] * free_density
    gain = k_field * (total_dopant - density) - density**2
    return [relaxation * capture_rate * gain / free_density]


history = solve_ivp(scaled_rate, (0, 1), [1.0], rtol=1e-10, atol=1e-13)
remaining = ((new_density / free_density - history.y[0, -1])
             / (new_density / free_density - 1))
assert abs(remaining * np.e - 1) < 0.02

conductivity = e * free_density * mobility
heating_rate = conductivity * field_si**2 / heat_capacity
heat_rise = heating_rate * relaxation
thermal_slope = 1 / contact / temperature
drift_length = mobility * field_si * relaxation
intrinsic = site_density * np.exp(schottky_entropy_k / 2
                                  - schottky_energy_ev / 2 / thermal_voltage)
hop_argument = e * field_si * contact_si / (2 * kt)
hop_error = np.sinh(hop_argument) / hop_argument - 1

print(f"temperature = {temperature:.0f} K")
print(f"relative permittivity = {permittivity:.1f}")
print(f"thermal voltage kT/e = {thermal_voltage:.5f} V")
print(f"Bjerrum length l = {bjerrum*1e9:.3f} nm")
print(f"b for a 10 percent rise = {b_target:.5f}")
print(f"1 + b + b^2/3 = {series:.6f}")
print(f"field for a 10 percent rise = {field_si/1e6:.3f} MV/m")
print(f"same field = {field_si/1e8:.5f} MV/cm")
print(f"field from b = 0.1 alone = {field_si*0.1/b_target/1e6:.3f} MV/m")
print(f"rise at exactly 2 MV/m = "
      f"{100*(onsager_factor(b_target*2e6/field_si)-1):.2f} percent")
print(f"field length 1/F = {thermal_voltage/field_si*1e9:.2f} nm")
print(f"barrier-top distance = {barrier.x*bjerrum*1e9:.2f} nm")
print(f"barrier lowering = {lowering*thermal_voltage:.4f} eV")
print(f"Poole-Frenkel factor = {np.exp(lowering):.3f}")
print(f"largest flux-quadrature relative error = {flux_error:.1e}")
print(f"direct K ratio = {direct_ratio:.5f}")
print(f"mesh shift of direct K ratio = {mesh_shift:.1e}")
print(f"direct capture flow / (4 pi l D) = {capture:.6f}")
print(f"direct K ratio at b = 1: {strong_ratio:.4f}")
print(f"formula K ratio at b = 1: {onsager_factor(1.0):.4f}")
print(f"rough lattice constant = {lattice_constant*1e9:.3f} nm")
print(f"contact distance a = {contact_si*1e9:.3f} nm")
print(f"Coulomb binding at contact = {thermal_voltage/contact:.3f} eV")
print(f"contact correction exp(-l/a) = {np.exp(-1/contact):.1e}")
for density, kappa, ratio in zip(densities, kappas, observed):
    print(f"free vacancies {density/1e6:.0e} cm^-3: "
          f"Debye length {1e9/kappa:.1f} nm, kappa*l {kappa*bjerrum:.4f}, "
          f"observed rise {100*(ratio-1):.2f} percent")
print(f"weak-coupling log ratio, direct = {weak_direct:.3e}")
print(f"weak-coupling log ratio, integral = {weak_formula:.3e}")
print(f"example free-vacancy density = {free_density/1e6:.1e} cm^-3")
print(f"estimated K(0) = {k_zero/1e6:.2e} cm^-3")
print(f"dissociated fraction = {free_density/total_dopant:.3f}")
print(f"carrier gain, unscreened = {100*carrier_gain:.3f} percent")
print(f"rough migration barrier = {migration_barrier_ev:.1f} eV")
print(f"rough attempt frequency = {attempt_frequency/1e12:.0f} THz")
print(f"vacancy mobility = {mobility*1e4:.2e} cm2/Vs")
print(f"rate-equation relaxation time = {relaxation*1e3:.3f} ms")
print(f"drift in one relaxation time = {drift_length*1e9:.1f} nm")
print(f"rough heat capacity = {heat_capacity/1e6:.0f} J/(cm^3 K)")
print(f"Joule heating rate = {heating_rate:.2e} K/s")
print(f"heating in one relaxation time = {heat_rise:.1e} K")
print(f"thermal rise of K = {100*thermal_slope:.2f} percent per K")
print(f"rough Schottky energy = {schottky_energy_ev:.1f} eV")
print(f"rough Schottky entropy = {schottky_entropy_k:.0f} k")
print(f"intrinsic vacancies, rough = {intrinsic/1e6:.1e} cm^-3")
print(f"hopping nonlinearity, jumps along the field = {hop_error:.1e}")
print(f"rough breakdown field = {breakdown_field/1e6:.0f} MV/m")
print(f"field / breakdown field = {field_si/breakdown_field:.3f}")
print(f"field if permittivity is 10 percent higher = "
      f"{1.1*field_si/1e6:.3f} MV/m")
print("all tests passed")
```

Output:

```
temperature = 600 K
relative permittivity = 5.9
thermal voltage kT/e = 0.05170 V
Bjerrum length l = 4.720 nm
b for a 10 percent rise = 0.09682
1 + b + b^2/3 = 1.099949
field for a 10 percent rise = 2.121 MV/m
same field = 0.02121 MV/cm
field from b = 0.1 alone = 2.191 MV/m
rise at exactly 2 MV/m = 9.41 percent
field length 1/F = 24.38 nm
barrier-top distance = 10.73 nm
barrier lowering = 0.0455 eV
Poole-Frenkel factor = 2.411
largest flux-quadrature relative error = 2.4e-07
direct K ratio = 1.09994
mesh shift of direct K ratio = 1.9e-05
direct capture flow / (4 pi l D) = 1.000008
direct K ratio at b = 1: 2.3833
formula K ratio at b = 1: 2.3948
rough lattice constant = 0.564 nm
contact distance a = 0.399 nm
Coulomb binding at contact = 0.612 eV
contact correction exp(-l/a) = 7.2e-06
free vacancies 1e+14 cm^-3: Debye length 290.3 nm, kappa*l 0.0163, observed rise 8.59 percent
free vacancies 1e+15 cm^-3: Debye length 91.8 nm, kappa*l 0.0514, observed rise 6.73 percent
free vacancies 1e+16 cm^-3: Debye length 29.0 nm, kappa*l 0.1626, observed rise 4.06 percent
weak-coupling log ratio, direct = 1.098e-03
weak-coupling log ratio, integral = 1.099e-03
example free-vacancy density = 1.0e+15 cm^-3
estimated K(0) = 1.34e+16 cm^-3
dissociated fraction = 0.931
carrier gain, unscreened = 0.595 percent
rough migration barrier = 0.7 eV
rough attempt frequency = 5 THz
vacancy mobility = 4.06e-07 cm2/Vs
rate-equation relaxation time = 0.478 ms
drift in one relaxation time = 41.2 nm
rough heat capacity = 2 J/(cm^3 K)
Joule heating rate = 1.46e-02 K/s
heating in one relaxation time = 7.0e-06 K
thermal rise of K = 1.97 percent per K
rough Schottky energy = 2.4 eV
rough Schottky entropy = 10 k
intrinsic vacancies, rough = 2.8e+14 cm^-3
hopping nonlinearity, jumps along the field = 1.1e-05
rough breakdown field = 100 MV/m
field / breakdown field = 0.021
field if permittivity is 10 percent higher = 2.333 MV/m
all tests passed
```
